# Why a fixed coefficient threshold is not size consistent: a program that tests the result

```python
"""
Result under test: n distant H2 molecules, each c0|g^2> + c1|u^2>, have 2^n
determinants. Keeping only those with |coefficient| >= eps keeps the shells
k <= K (k = number of molecules in u^2) and recovers the fraction
    F = 1 - (1 - K/n) b_K / W_K
of the correlation energy. Here b_k = C(n,k) p^k q^(n-k), W_K = sum_{k<=K} b_k,
p = c1^2, q = c0^2. F is not constant in n: the truncation is not size consistent.
Eg, Eu: energies of the two configurations; V: their coupling; gap = Eu - Eg;
Ec = E - Eg: correlation energy of one molecule; t = |c1|/c0.
Energies are in hartree = e^2/a0, lengths in bohr = a0.
"""
import math
from collections import namedtuple
import numpy as np
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import gammaln
from pyscf import gto, scf, fci, ao2mo
from pyscf.fci import cistring

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
Model = namedtuple("Model", "Eg Eu V E c0 c1 p q t Ec gap orbitals")


def build_molecule(atoms):
    return gto.M(atom=atoms, unit="Bohr", basis="sto-3g", verbose=0)


def hydrogen_model(bond):
    """Two-configuration H2 from integrals over symmetry orbitals g and u."""
    mol = build_molecule([["H", (0, 0, 0)], ["H", (0, 0, bond)]])
    s = mol.intor("int1e_ovlp")[0, 1]
    orb = np.array([[1 / math.sqrt(2 + 2 * s), 1 / math.sqrt(2 - 2 * s)],
                    [1 / math.sqrt(2 + 2 * s), -1 / math.sqrt(2 - 2 * s)]])
    h = orb.T @ (mol.intor("int1e_kin") + mol.intor("int1e_nuc")) @ orb
    g2 = ao2mo.restore(1, ao2mo.kernel(mol, orb), 2)
    Eg = 2 * h[0, 0] + g2[0, 0, 0, 0] + mol.energy_nuc()
    Eu = 2 * h[1, 1] + g2[1, 1, 1, 1] + mol.energy_nuc()
    V = g2[0, 1, 0, 1]
    w, v = np.linalg.eigh(np.array([[Eg, V], [V, Eu]]))
    c0, c1 = v[:, 0] * np.sign(v[0, 0])
    assert abs(scf.RHF(mol).kernel() - Eg) < 1e-7
    return Model(Eg, Eu, V, w[0], c0, c1, c1**2, c0**2, abs(c1) / c0,
                 w[0] - Eg, Eu - Eg, orb)


def highest_shell(m, n, eps):
    """Largest number of excited molecules kept; -1 if nothing is kept."""
    K = math.floor((math.log(eps) - n * math.log(m.c0)) / math.log(m.t))
    return max(-1, min(n, K))


def fraction_formula(m, n, K):
    """Derived formula for F, with R = W_K/b_K built by recursion."""
    R = 1.0
    for k in range(1, K + 1):
        R = 1 + R * k * m.q / ((n - k + 1) * m.p)
    return 1 - (1 - K / n) / R


def shell_matrix(m, n, K):
    k = np.arange(K + 1, dtype=float)
    return k * m.gap, m.V * np.sqrt((k[:-1] + 1) * (n - k[:-1]))


def fraction_optimized(m, n, K):
    """Fraction recovered when the kept coefficients are reoptimized."""
    if K == 0:
        return 0.0
    d, e = shell_matrix(m, n, K)
    low = eigh_tridiagonal(d, e, eigvals_only=True, select="i",
                           select_range=(0, 0))[0]
    return low / (n * m.Ec)


def fraction_expectation(m, n, K):
    """Energy expectation value of the truncated state, shell by shell."""
    k = np.arange(K + 1, dtype=float)
    loga = 0.5 * (gammaln(n + 1) - gammaln(k + 1) - gammaln(n - k + 1))
    loga = loga + k * math.log(m.t)
    a = np.exp(loga - loga.max()) * (-1.0) ** k
    d, e = shell_matrix(m, n, K)
    energy = np.sum(d * a**2) + 2 * np.sum(e * a[:-1] * a[1:])
    return energy / np.sum(a**2) / (n * m.Ec)


def count_kept(n, K):
    total, term = 0, 1
    for k in range(K + 1):
        total += term
        term = term * (n - k) // (k + 1)
    return total


def shell_needed(m, n, target):
    """Smallest K whose truncated state recovers the target fraction."""
    R = 1.0
    for K in range(1, n + 1):
        R = 1 + R * K * m.q / ((n - K + 1) * m.p)
        if 1 - (1 - K / n) / R >= target:
            return K


def entropy(x):
    return -x * math.log(x) - (1 - x) * math.log(1 - x)


def optimized_limit(m, x):
    return (2 * m.V * math.sqrt(x * (1 - x)) - x * m.gap) / abs(m.Ec)


bond, eps = 2.8, 0.01
m = hydrogen_model(bond)
assert m.t < 1 and m.c1 < 0
assert abs(m.Ec - m.V * m.c1 / m.c0) < 1e-10
assert abs(m.gap - m.V * (1 / m.t - m.t)) < 1e-10

# Full CI of two real molecules far apart: four determinants, product weights.
far = 1000.0
pair = build_molecule([["H", (0, 0, 0)], ["H", (0, 0, bond)],
                       ["H", (far, 0, 0)], ["H", (far, 0, bond)]])
orb4 = np.kron(np.eye(2), m.orbitals)
h4 = orb4.T @ (pair.intor("int1e_kin") + pair.intor("int1e_nuc")) @ orb4
e_pair, ci = fci.direct_spin1.kernel(h4, ao2mo.kernel(pair, orb4), 4, (2, 2),
                                     ecore=pair.energy_nuc())
assert abs(e_pair - 2 * m.E) < 1e-7
strings = [int(x) for x in cistring.make_strings(range(4), 2)]
expected = np.zeros((6, 6))
for bits, value in [(0b0101, m.c0**2), (0b0110, m.c0 * m.c1),
                    (0b1001, m.c0 * m.c1), (0b1010, m.c1**2)]:
    i = strings.index(bits)
    expected[i, i] = value
ref = strings.index(0b0101)
ci = np.asarray(ci).reshape(6, 6)
ci = ci * np.sign(ci[ref, ref])
assert np.max(np.abs(ci - expected)) < 1e-5

# Explicit 2^n Hamiltonians: truncate the computed eigenvector by threshold.
h_one = np.array([[m.Eg, m.V], [m.V, m.Eu]])
partial_cases, worst = 0, 0.0
for n in range(1, 9):
    H = np.zeros((2**n, 2**n))
    for i in range(n):
        H += np.kron(np.kron(np.eye(2**i), h_one), np.eye(2**(n - i - 1)))
    psi = np.linalg.eigh(H)[1][:, 0]
    assert np.min(np.abs(psi)) > 1e-9      # all 2^n determinants are present
    for cut in (0.3, 0.1, 0.03, 0.01, 0.001):
        keep = np.abs(psi) >= cut
        K = highest_shell(m, n, cut)
        assert keep.sum() == count_kept(n, K)
        if K < 0:
            continue
        Hk, a = H[np.ix_(keep, keep)], psi[keep]
        f_cut = (a @ Hk @ a / (a @ a) - n * m.Eg) / (n * m.Ec)
        f_opt = (np.linalg.eigvalsh(Hk)[0] - n * m.Eg) / (n * m.Ec)
        worst = max(worst, abs(f_cut - fraction_formula(m, n, K)),
                    abs(f_opt - fraction_optimized(m, n, K)))
        partial_cases += 0 < K < n
assert worst < 1e-9 and partial_cases >= 5

# The fraction never rises with n, up to the size where nothing is kept.
n_full = math.floor(math.log(eps) / math.log(abs(m.c1)))
n_last = math.floor(math.log(eps) / math.log(m.c0))
curve = [fraction_expectation(m, n, highest_shell(m, n, eps))
         for n in range(1, n_last + 1)]
assert all(b <= a + 1e-10 for a, b in zip(curve, curve[1:]))
assert abs(curve[n_full - 1] - 1) < 1e-10 and curve[n_full] < 1 - 1e-6
assert highest_shell(m, n_last + 1, eps) == -1

# Limiting laws at fixed K and at K proportional to n.
assert abs(fraction_expectation(m, 10**6, 3) * 10**6 * m.p / 3 - 1) < 1e-3
big = 10**10
for K in (1, 2, 4):
    zero = np.polynomial.hermite_e.hermegauss(K + 1)[0].max()
    total = fraction_optimized(m, big, K) * big * m.Ec
    assert abs(total / (-m.V * math.sqrt(big) * zero) - 1) < 1e-3
for f in (0.25, 0.5, 0.75):
    K = round(f * m.p * 200000)
    assert abs(fraction_expectation(m, 200000, K) - f) < 2e-3
    limit = optimized_limit(m, K / 200000)
    assert abs(fraction_optimized(m, 200000, K) - limit) < 5e-3
# Finite-size corrections to the counting exponent are of order 1e-3 here.
K = shell_needed(m, 20000, 0.9)
rate = math.log(count_kept(20000, K)) / 20000
assert abs(rate - entropy(0.9 * m.p)) < 3e-3

print(f"H2, STO-3G, bond length {bond} bohr; threshold eps = {eps}")
print(f"Eg = {m.Eg:.6f} hartree, Eu = {m.Eu:.6f} hartree")
print(f"coupling V = {m.V:.6f} hartree, gap = {m.gap:.6f} hartree")
print(f"ground energy E = {m.E:.6f} hartree per molecule")
print(f"correlation energy Ec = {m.Ec:.6f} hartree = {m.Ec*HARTREE_EV:.4f} eV")
print(f"c0 = {m.c0:.6f}, c1 = {m.c1:.6f}, t = {m.t:.6f}, p = {m.p:.6f}")
print(f"two molecules {far:.0f} bohr apart, full CI minus 2E: "
      f"{e_pair - 2*m.E:.1e} hartree")
print(f"explicit 2^n matrices, n = 1..8: largest deviation of F {worst:.1e}")
print(f"largest n with all determinants kept: {n_full}")
print(f"largest n with any determinant kept: {n_last}")
print("n | mean excited np | K | kept | 2^n | F | F reoptimized")
for n in (1, 2, 4, 6, 8, 10, 15, 20, 30, 40, 60, 80):
    K = highest_shell(m, n, eps)
    if K < 0:
        print(f"{n} | {n*m.p:.3f} | none | 0 | {2**n:.4g} | no state left")
    else:
        print(f"{n} | {n*m.p:.3f} | {K} | {count_kept(n, K)} | {2**n:.7g} | "
              f"{fraction_formula(m, n, K):.4f} | "
              f"{fraction_optimized(m, n, K):.4f}")


def truncated_energy(n):
    K = highest_shell(m, n, eps)
    return n * m.Eg + n * m.Ec * fraction_formula(m, n, K)


e10, e20 = truncated_energy(10), truncated_energy(20)
print(f"truncated E(10) = {e10:.6f} hartree, E(20) = {e20:.6f} hartree")
print(f"size-consistency error E(20) - 2E(10) = {e20-2*e10:.6f} hartree"
      f" = {(e20-2*e10)*HARTREE_EV:.3f} eV")
K_rel = math.floor(math.log(eps) / math.log(m.t))
print(f"threshold relative to the reference coefficient: K = {K_rel} for n >= K")
for n in (10, 100, 1000, 10000):
    print(f"  n = {n}: F = {fraction_formula(m, n, K_rel):.4f}, "
          f"reoptimized {fraction_optimized(m, n, K_rel):.4f}, "
          f"K/(np) = {K_rel/(n*m.p):.4f}")
print("whole shells needed for F >= 0.9, and the smallest coefficient kept:")
for n in (10, 20, 40, 80):
    K = shell_needed(m, n, 0.9)
    print(f"  n = {n}: K = {K}, determinants {count_kept(n, K):.4g}, "
          f"coefficient {m.c0**(n-K)*abs(m.c1)**K:.2e}")
x_opt = brentq(lambda x: optimized_limit(m, x) - 0.9, 1e-9, m.p)
print(f"large-n growth factor per molecule, whole shells, F = 0.9: "
      f"{math.exp(entropy(0.9*m.p)):.4f}, reoptimized "
      f"{math.exp(entropy(x_opt)):.4f}")
m_eq = hydrogen_model(1.4)
print(f"bond length 1.4 bohr: c1 = {m_eq.c1:.6f}, p = {m_eq.p:.6f}, "
      f"Ec = {m_eq.Ec:.6f} hartree")
for n in (2, 10, 50, 100):
    K = highest_shell(m_eq, n, eps)
    print(f"  n = {n}: K = {K}, F = {fraction_formula(m_eq, n, K):.4f}, "
          f"reoptimized {fraction_optimized(m_eq, n, K):.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
H2, STO-3G, bond length 2.8 bohr; threshold eps = 0.01
Eg = -0.916377 hartree, Eu = -0.385831 hartree
coupling V = 0.228353 hartree, gap = 0.530546 hartree
ground energy E = -1.001125 hartree per molecule
correlation energy Ec = -0.084748 hartree = -2.3061 eV
c0 = 0.937517, c1 = -0.347939, t = 0.371128, p = 0.121062
two molecules 1000 bohr apart, full CI minus 2E: -4.4e-16 hartree
explicit 2^n matrices, n = 1..8: largest deviation of F 1.1e-14
largest n with all determinants kept: 4
largest n with any determinant kept: 71
n | mean excited np | K | kept | 2^n | F | F reoptimized
1 | 0.121 | 1 | 2 | 2 | 1.0000 | 1.0000
2 | 0.242 | 2 | 4 | 4 | 1.0000 | 1.0000
4 | 0.484 | 4 | 16 | 16 | 1.0000 | 1.0000
6 | 0.726 | 4 | 57 | 64 | 0.9992 | 0.9992
8 | 0.968 | 4 | 163 | 256 | 0.9955 | 0.9962
10 | 1.211 | 3 | 176 | 1024 | 0.9381 | 0.9550
15 | 1.816 | 3 | 576 | 32768 | 0.8477 | 0.9025
20 | 2.421 | 3 | 1351 | 1048576 | 0.7551 | 0.8528
30 | 3.632 | 2 | 466 | 1.073742e+09 | 0.4245 | 0.6262
40 | 4.842 | 2 | 821 | 1.099512e+12 | 0.3402 | 0.5664
60 | 7.264 | 0 | 1 | 1.152922e+18 | 0.0000 | 0.0000
80 | 9.685 | none | 0 | 1.209e+24 | no state left
truncated E(10) = -9.958773 hartree, E(20) = -19.607370 hartree
size-consistency error E(20) - 2E(10) = 0.310176 hartree = 8.440 eV
threshold relative to the reference coefficient: K = 4 for n >= K
  n = 10: F = 0.9875, reoptimized 0.9902, K/(np) = 3.3041
  n = 100: F = 0.3025, reoptimized 0.6026, K/(np) = 0.3304
  n = 1000: F = 0.0328, reoptimized 0.2266, K/(np) = 0.0330
  n = 10000: F = 0.0033, reoptimized 0.0753, K/(np) = 0.0033
whole shells needed for F >= 0.9, and the smallest coefficient kept:
  n = 10: K = 3, determinants 176, coefficient 2.68e-02
  n = 20: K = 5, determinants 2.17e+04, coefficient 1.94e-03
  n = 40: K = 7, determinants 2.324e+07, coefficient 7.34e-05
  n = 80: K = 12, determinants 7.264e+13, coefficient 3.91e-08
large-n growth factor per molecule, whole shells, F = 0.9: 1.4110, reoptimized 1.2510
bond length 1.4 bohr: c1 = -0.112716, p = 0.012705, Ec = -0.020562 hartree
  n = 2: K = 2, F = 1.0000, reoptimized 1.0000
  n = 10: K = 2, F = 0.9948, reoptimized 0.9950
  n = 50: K = 1, F = 0.6163, reoptimized 0.6967
  n = 100: K = 1, F = 0.4429, reoptimized 0.5778
ALL CHECKS PASSED
```
